# The Callaway Collision Setting: Drift, Local Conservation and Convergence

A graphene sheet 1000 nm long, held between contacts at 105 K and 95 K, carries 1.69 W per metre of width in a model calculation. Switch off one quantity in the collision term, the drift velocity, keep every scattering rate and the mesh as they are, and the heat flow falls to 0.67 W/m, a loss of 60%. A second number from the same calculation is as striking. With the iteration started from a sheet at 95 K without drift, after the third sweep the collision term conserves energy to rounding in every cell, yet the heat flow along the sheet varies by 2.6 times its mean value, although a steady heat flow must be uniform.

Both facts concern choices to be made when phonon transport is computed with a Callaway model, whose frequencies may come from electronic-structure force constants: the collision model, with or without drift, and the threshold at which its iteration stops.

## What the setting selects

Let \(n\) be the occupation of a phonon mode with angular frequency \(\omega\), wavevector component \(k_x\) and velocity component \(v_x\) along the heat flow. Energy and crystal momentum are divided by Boltzmann's constant,

\[
e=\hbar\omega/k_B,\qquad p=\hbar k_x/k_B ,
\]

so \(e\) is in kelvin. With lengths in nm and times in ps, velocities are in nm/ps, which equals km/s. The steady Callaway equation is

\[
v_x\frac{dn}{dx}=g_R(n_R-n)+g_N(n_N-n).
\]

Normal (N) collisions, with rate \(g_N\), conserve energy and crystal momentum. Resistive (R) collisions, with rate \(g_R\), conserve energy only. Their targets are

\[
n_R=\frac{1}{e^{e/T_R}-1},\qquad n_N=\frac{1}{e^{y}-1},\qquad y=\beta e-\lambda p,
\]

where \(\beta=1/T_N\) and the drift velocity is \(u=\lambda/\beta\). The rates are fixed functions of the mode, the branches are isotropic, and the sheet is uniform across its width.

Sums over modes become sums over ordinates, a finite set of wavevectors with weights \(w\) that contain \(k\,dk\,d\theta/(2\pi)^2\) in two dimensions. Each ordinate has a mirror image with \(p\) and \(v_x\) reversed. Conservation then means, at every point,

\[
\sum w g_R\,e(n_R-n)=0,\quad
\sum w g_N\,e(n_N-n)=0,\quad
\sum w g_N\,p(n_N-n)=0 .
\]

These three conditions fix \(T_R\), \(T_N\) and \(u\). The first two are called pseudo-temperatures because they are defined by collisional balance, not by energy density.

The rates belong inside the sums. Matching plain energy and momentum densities would make \(\sum w e(n_N-n)\) vanish, but the collision term contains \(g_N\), which varies from mode to mode. Applied to the converged distribution of the example, plain matching, with its one temperature used in both targets, produces local energy sources whose magnitudes, added along the sheet, reach 62% of the heat flow. For the N target the two prescriptions agree if \(g_N\) is the same for all modes, since it then factors out. For the R target a uniform \(g_R\) still leaves a source of second order in \(u\), because \(n_R\) at that temperature lacks the energy of the drift.

Without drift, \(\lambda=0\) and the third condition is dropped. The target \(n_N\) is then even in \(k_x\) and carries no momentum, so N collisions remove momentum at the rate \(\sum w g_N\,p\,n\). They have become a second kind of resistive collision. This is the origin of the 60% loss.

## The local solve has one answer

Write \(W=wg_N\), \(E=\sum We\,n\) and \(P=\sum Wp\,n\), where \(n\) is the distribution delivered by transport. Consider

\[
G(\beta,\lambda)=-\sum W\ln(1-e^{-y})+\beta E-\lambda P
\]

in the region where \(y>0\) for all ordinates. Since \(\frac{d}{dy}[-\ln(1-e^{-y})]=-n_N\), \(\partial y/\partial\beta=e\) and \(\partial y/\partial\lambda=-p\),

\[
\frac{\partial G}{\partial\beta}=-\sum We(n_N-n)\equiv-r_e,\qquad
\frac{\partial G}{\partial\lambda}=\sum Wp(n_N-n)\equiv r_p .
\]

A stationary point of \(G\) therefore satisfies both N conditions. With \(dn_N/dy=-n_N(n_N+1)\), the matrix of second derivatives is

\[
H=\begin{pmatrix}a&-b\\-b&c\end{pmatrix},\qquad
(a,b,c)=\sum W n_N(n_N+1)\,(e^2,\;ep,\;p^2).
\]

For any vector \((\xi,\eta)\) the quadratic form of \(H\) is \(\sum Wn_N(n_N+1)(\xi e-\eta p)^2\). It is positive because \(e\) and \(p\) are not proportional over the ordinates. Hence \(G\) is strictly convex and has at most one minimum.

A minimum exists for any positive \(n\). Inserting the definitions of \(E\) and \(P\) gives

\[
G=\sum W\left[-\ln(1-e^{-y})+n\,y\right],
\]

in which both terms are positive. The first diverges if any \(y\to0\). If \((\beta,\lambda)\) goes to infinity inside the region, at least one \(y\) grows without limit and so does the second term. The minimum therefore lies at a finite interior point.

Newton's method solves \(H(\delta\beta,\delta\lambda)^T=(r_e,-r_p)^T\), which gives

\[
\delta\beta=\frac{c\,r_e-b\,r_p}{ac-b^2},\qquad
\delta\lambda=\frac{b\,r_e-a\,r_p}{ac-b^2}.
\]

The step is halved until every \(y\) stays positive. From a poor starting point one should also require \(G\) to decrease. The R condition is the same problem with \(\lambda=0\) and \(g_R\) as the weight, so \(\delta\beta=r_e/a\).

Close to equilibrium at \(T_0\) the solve becomes explicit. Let \(n_0\) be the Bose distribution at \(T_0\), \(F=n_0(n_0+1)\) and \(n=n_0+\delta n\). To first order \(-\delta y=e\,\delta T_N/T_0^2+p\,u/T_0\), so \(n_N-n_0=F(e\,\delta T_N/T_0^2+p\,u/T_0)\). Sums odd in \(p\) cancel between mirror ordinates, leaving

\[
\delta T_N=T_0^2\frac{\sum We\,\delta n}{\sum WFe^2},\qquad
u=T_0\frac{\sum Wp\,\delta n}{\sum WFp^2}.
\]

In this limit the even part of the distribution sets the temperature and the odd part sets the drift.

The condition \(y>0\) has a physical content: \(u\) must be smaller than \(\omega/k_x\) for every ordinate with \(k_x>0\). As the angular mesh is refined, the limit becomes the lowest phase speed \(\omega/k\). A flexural branch with \(\omega=\alpha k^2\) has phase speed \(\alpha k\), which vanishes at small \(k\). For any \(u>0\), modes travelling along the drift with \(k<u/\alpha\) would have negative \(y\), and the displaced Bose distribution does not exist. A finite set of ordinates can hide this, because its smallest \(k\) is not zero. Tension cures it by making the branch linear at small \(k\). In the example the lowest phase speed is 1500 m/s and the listed drifts are near 200 m/s.

## What one transport sweep conserves

The sheet is divided into cells of width \(h\). During a sweep the source is held at its old value and taken as constant in each cell:

\[
S=\frac{g_Rn_R^{\rm old}+g_Nn_N^{\rm old}}{g},\qquad g=g_R+g_N .
\]

Along the direction of travel, with \(s\) the distance from the entry face, \(|v_x|\,dn/ds=g(S-n)\). The solution is \(n=S+(n_{\rm in}-S)e^{-gs/|v_x|}\). With \(t=gh/|v_x|\), its exit value and cell average are

\[
n_{\rm out}=S+(n_{\rm in}-S)e^{-t},\qquad
\bar n=S+(n_{\rm in}-S)\frac{1-e^{-t}}{t}.
\]

Both are weighted means of \(S\) and \(n_{\rm in}\), so a positive distribution stays positive. They also satisfy the cell balance without error:

\[
\frac{|v_x|}{h}(n_{\rm out}-n_{\rm in})
=\frac{|v_x|}{h}(S-n_{\rm in})(1-e^{-t})
=g(S-\bar n).
\]

Now multiply by \(we\) and sum over ordinates. The left side becomes the difference \(\Delta q\) of \(q=\sum we\,v_xn\) across the cell, divided by \(h\); \(k_Bq\) is the heat flow per width. On the right stands \(\sum we[g_R(n_R^{\rm old}-\bar n)+g_N(n_N^{\rm old}-\bar n)]\). The local solve that follows the sweep allows the moments of \(\bar n\) to be replaced by those of the new targets. Therefore

\[
\frac{\Delta q}{h}=\sum we\left[g_R(n_R^{\rm old}-n_R^{\rm new})+g_N(n_N^{\rm old}-n_N^{\rm new})\right].
\]

The local solve makes the new collision term conservative, but the fluxes were produced by the old one. They miss balance by the change of the sources. This explains the non-uniform heat flow after three sweeps: at that stage the two sides of the identity agree to about \(6\times10^{-14}\) of the largest imbalance. The replacement works because transport and local solve use the same ordinates and weights.

For momentum, multiply by \(wp\). The target \(n_R\) is even in \(p\) and drops out. With \(\Pi=\sum wp\,v_xn\),

\[
\frac{\Delta\Pi}{h}=\sum wp\,g_N(n_N^{\rm old}-n_N^{\rm new})-\sum wp\,g_R\bar n .
\]

The first term vanishes at convergence; the second is friction and remains. Crystal momentum is thus conserved by the N collisions, not by the whole collision term. In the converged example the momentum flux drops by 216.7 µN/m between the contacts, and the friction summed over the cells is also 216.7 µN/m. If \(g_R=0\), the converged momentum flux is uniform.

## Why the iteration converges, and how fast

Near equilibrium, write the difference between two successive iterates as \(\delta n=Ff\), and measure it by

\[
\|f\|^2=\sum_{\rm cells}\sum wFg\,f^2 .
\]

The linearized R solve replaces \(f\) by a multiple of \(e\), called \(P_Rf\), such that \(\sum wFg_R\,e(P_Rf-f)=0\). This is an orthogonal projection in the inner product with weight \(wFg_R\). The N solve is likewise an orthogonal projection \(P_N\) onto combinations of \(e\) and \(p\), with weight \(wFg_N\). Projections do not lengthen vectors. The new source is \(F\sigma\), with \(\sigma=(g_RP_Rf+g_NP_Nf)/g\). The square of a mean does not exceed the mean of the squares, so

\[
\|\sigma\|^2\le\sum_{\rm cells}\sum wF\left[g_R(P_Rf)^2+g_N(P_Nf)^2\right]
\le\sum_{\rm cells}\sum wF(g_R+g_N)f^2=\|f\|^2 .
\]

The sweep then shortens the vector. Eliminating \(S\) from the formulas for \(n_{\rm out}\) and \(\bar n\) gives

\[
\bar n=\theta n_{\rm out}+(1-\theta)n_{\rm in},\qquad
\theta=\frac1{1-e^{-t}}-\frac1t=\frac12+\frac12\coth\frac t2-\frac1t>\frac12,
\]

because \(\coth z>1/z\) for \(z>0\). Let \(\bar f\) be the cell average produced by \(\sigma\). Multiply the cell balance \(|v_x|(f_{\rm out}-f_{\rm in})/h+g\bar f=g\sigma\) by \(\bar f\) and use

\[
\bar f(f_{\rm out}-f_{\rm in})=\tfrac12(f_{\rm out}^2-f_{\rm in}^2)+(\theta-\tfrac12)(f_{\rm out}-f_{\rm in})^2 .
\]

Summed over cells, the first term telescopes to half the squared value leaving the sheet, since black contacts at fixed temperature give the difference no inflow. Everything on the left apart from \(g\bar f^2\) is non-negative, and it can vanish only if \(f\) is zero throughout. Hence \(\|\bar f\|^2<\sum wFg\,\sigma\bar f\le\|\sigma\|\,\|\bar f\|\) for any nonzero \(\bar f\), with the sum including the cells. The linearized iteration is a strict contraction. Far from equilibrium, or with contacts whose reflected inflow is also updated between sweeps, this proof does not apply as it stands.

In the example the largest measured ratio of successive differences is 0.878 and the last is 0.877. A separate linearized calculation, which uses a different difference scheme and solves for all fields at once, gives 0.877 for the spectral radius \(\rho\). One decade of error then costs \(\ln10/(-\ln0.877)\approx17.5\) sweeps. Between sweep 20 and sweep 157 the relative spread of the heat flow falls from 0.186 to \(3.0\times10^{-9}\), or 7.8 decades in 137 sweeps, which is 17.6 per decade.

A simpler case shows how this scales. Take R collisions alone, one speed \(v\), one rate \(g\), and a sheet much longer than the mean free path \(\Lambda=v/g\). A temperature disturbance \(\cos\kappa x\) returns from a sweep multiplied by the angular average of \(1/(1+\kappa^2v_x^2/g^2)\). For small \(\kappa\Lambda\) this is \(1-\kappa^2\Lambda^2/2\), because \(\langle v_x^2\rangle=v^2/2\) in two dimensions. The slowest disturbance has \(\kappa\approx\pi/L\), so

\[
1-\rho\approx\frac{\pi^2\Lambda^2}{2L^2},\qquad
\text{sweeps per decade}\approx\frac{2\ln10}{\pi^2}\frac{L^2}{\Lambda^2}\approx0.47\,\frac{L^2}{\Lambda^2}.
\]

At \(L=10\Lambda\) the formula gives 47 sweeps per decade, which is too few, because the disturbance does not vanish at the contacts and \(\kappa\) is smaller than \(\pi/L\). At \(L=100\Lambda\) this matters little, and the formula, slightly low for the same reason, gives about 4700. Long samples of this kind call for an accelerated or direct solution.

The same analysis tells how to set the threshold. If the last change was \(\Delta\) and later changes shrink by \(\rho\), the remaining error is about \(\Delta(\rho+\rho^2+\dots)=\Delta\rho/(1-\rho)\). For \(\rho=0.877\) this is 7 times the last change, and for \(\rho=0.999\) about 1000 times. The uniformity of \(q\) is a second criterion. The residual of the local solve is no criterion, since it is small after every sweep.

## Reading the graphene example

The sheet has LA, TA and ZA branches. The first two have speeds 21 and 13.5 nm/ps. The ZA branch follows \(\omega^2=(ck)^2+(\alpha k^2)^2\) with \(c=1.5\) nm/ps, from tension, and \(\alpha=0.6\) nm²/ps. At the thermal frequency \(k_BT_0/\hbar=13.1\) rad/ps, with \(T_0=100\) K, the rates are \(g_N=0.02\) and \(g_R=0.001\) per ps; they vary as \(\omega\) and \(\omega^2\).

At that frequency the ZA dispersion gives \(k=4.35\) nm⁻¹ and a group velocity \((c^2k+2\alpha^2k^3)/\omega=5.3\) nm/ps. The ZA mean free path is about 260 nm for N collisions and 5300 nm for R collisions. The length of 1000 nm lies between them: thermal ZA phonons undergo several N collisions in crossing but seldom lose momentum to R collisions. This is where the drift setting matters. Without any collisions the contacts would exchange 2.87 W/m; the Callaway result is 59% of this, and the result without drift 23%.

| x (nm) | \(T_R\) (K) | \(T_N\) (K) | \(u\) (m/s) |
|---|---|---|---|
| 12.5 | 102.66 | 102.36 | 176 |
| 512.5 | 100.07 | 99.97 | 198 |
| 987.5 | 97.66 | 97.76 | 198 |

The temperature jumps at the contacts, by more than 2 K on each side, because phonons arriving from the interior are not in equilibrium with the contact. The drift is lower at the hot end, whereas the linearized problem has a drift symmetric about the middle. A possible reason is the temperature dependence of the heat carried by a given drift. For the displaced distribution this heat is \(u\sum wv_xe\,p\,n_0(n_0+1)/T\) to first order, which scales as \(T^2\) for a quadratic branch and \(T^3\) for a linear one. Since \(T_N\) falls by 4.5% between the end cells, a constant heat flow would need \(u\) to rise by 10 to 15%; it rises by 12%. This remains a conjecture, because the actual distribution is not the displaced one.

The direct linearized calculation gives the same 1.69 W/m and a mid-sheet drift of 198.5 m/s against 197.6 m/s. Halving the number of cells to 20 changes the heat flow by 0.15%. With a sheet thickness \(d=0.335\) nm the effective conductivity is

\[
\kappa=\frac{(1.691\ {\rm W/m})(10^{-6}\ {\rm m})}{(10\ {\rm K})(0.335\times10^{-9}\ {\rm m})}\approx505\ {\rm W/(m\,K)} .
\]

It belongs to this length and these contacts and is not a bulk property.

The speeds are rough values for graphene, and the tension corresponds to a strain of very roughly half a percent. The rates are the least certain inputs; they are chosen for a clean suspended sheet near 100 K, so 505 W/(m K) is a model value and not a prediction for a given sample. Real contacts are not black. A transmission of 0.8 at both, with mirror-like reflection of the rest, lowers the heat flow by 24%, more than the changes in edges and rates considered next. Diffuse edges of a ribbon 10 µm wide, treated as an added resistive rate, lower it by 4%. Raising both rates by 10%, as a 5% rise in temperature would if they varied as \(T^2\), lowers it by 3%. The omitted ZO branch would add about 0.1% to the heat capacity if it were flat at its zone-centre frequency, taken as 165 rad/ps; the real branch falls towards the zone edge, which raises its share to roughly 1%. Nearly a quarter of the heat capacity lies beyond half the zone radius, where isotropic branches are a poor description; the effect on the heat flow was not sized. A substrate would add scattering that the model leaves out.

## Choosing the setting

Use drift whenever N collisions are frequent on the scale of the sample and not rare compared with R collisions. A calculation without drift cannot settle this, because a branch with large \(g_N\) and small \(g_R\) carries little heat there and may carry most of it once drift is allowed. Drift can be left out if, for the modes that carry the heat when drift is included, \(g_N\ll g_R\) or \(g_NL/|v_x|\ll1\), since N collisions then change the distribution little whatever their target. The option needs \(g_N\) and \(g_R\) separately; a total rate does not determine the result, as the 60% difference at fixed total rate shows.

Before trusting a result obtained with the full displaced Bose target, check that \(u\) is well below the lowest phase speed of the continuous dispersion, not merely of the ordinates. An unstrained flexural branch fails this test for any \(u>0\). The linearized target \(n_0+F(e\,\delta T_N/T_0^2+p\,u/T_0)\) can still be used there if \(g_N\) vanishes as a power of \(k\), since \(\sum WFp^2\) behaves as \(\int g_N\,dk/k\) at small \(k\). Then check that \(q\) is uniform and that the drop in momentum flux equals the resistive friction. The values behind this example are collected in the numerical output.

## Values computed for the example and the checks

```
Contacts: 105 K and 95 K; reference 100 K
Length 1000 nm, 40 cells, 672 ordinates
Speeds LA, TA, strained ZA: 21.0, 13.5, 1.5 nm/ps
ZA bending coefficient: 0.6 nm^2/ps
Lattice constant 0.246 nm, zone radius 15.48 1/nm
Thermal angular frequency: 13.09 rad/ps
N rate there 0.02 1/ps, proportional to omega
R rate there 0.001 1/ps, proportional to omega^2
Opposed beams: T_N 100.0368 K, u 295.17 m/s
x (nm)   T_R (K)   T_N (K)   u (m/s)
  12.5  102.6602  102.3624    176.18
 262.5  101.0058  100.8808    191.82
 512.5  100.0667   99.9655    197.84
 762.5   99.1292   99.0557    200.11
 987.5   97.6638   97.7578    197.55
Lowest phase speed of the ordinates: 1500 m/s
Sweeps to convergence: 157
Relative flux spread, sweep 3: 2.59e+00
Relative flux spread, sweep 10: 7.25e-01
Relative flux spread, sweep 20: 1.86e-01
Relative flux spread, last sweep: 3.0e-09
Lag identity error, energy: 5.9e-14
Lag identity error, momentum: 1.1e-13
Largest contraction ratio: 0.8780
Last contraction ratio: 0.8772
Spectral radius, direct matrix: 0.8766
Heat flow per width: 1.6914 W/m
Effective conductivity: 504.9 W/(m K)
  with sheet thickness 0.335 nm
Ballistic heat flow: 2.8714 W/m
Direct linearized heat flow: 1.6914 W/m
Mid-slab drift: 197.63 m/s; direct 198.49 m/s
Heat flow without drift: 0.6740 W/m
  change on removing drift: -60.15 %
Momentum-flux drop: 216.6734 uN/m
Accumulated R friction: 216.6734 uN/m
False energy source, plain matching: 61.70 % of q
Heat flow, 20 cells against 40: 0.152 %
Diffuse edges, width 10 um: -4.28 %
Contacts of transmission 0.8: -24.30 %
Both rates times 1.1025: -2.85 %
ZO share (rough 165 rad/ps) of heat capacity: 0.146 %
Heat capacity beyond half zone radius: 22.82 %
```
